# Debye Relaxation of an Interface Trap Seen Through the Gate Oxide: a program that tests the result

```python
"""
Result under test: a single-level interface trap in a MOS capacitor, seen from
the gate at imposed gate voltage, is a Debye relaxation with rate
    1/tau_gate = (1/tau) * (1 + Cit/(Cox + Cs)).
Cox: oxide capacitance; Cs: semiconductor capacitance; Cit: trap capacitance
at low frequency (all per area); tau: trap time at fixed surface potential psi.
f: trap occupancy; V: gate voltage less the work-function difference.
n-type semiconductor, psi < 0 in depletion. Lengths in cm, charges in C.
Complex capacitance C = C' - i C'' for signals exp(+i omega t).
Material parameters are rough typical values for 4H-SiC with SiO2.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

q = sc.e
eps0 = sc.epsilon_0 / 100.0            # F/cm
eps_s, eps_ox = 9.7 * eps0, 3.9 * eps0
donors = 1e16                          # cm^-3
trap_density = 3e11                    # cm^-2
trap_depth = 0.35                      # eV below the conduction band
cross_section = 1e-16                  # cm^2
masses = np.array([0.58, 0.31, 0.33])  # last one: along the c axis
valleys = 3
mass_dos = np.prod(masses) ** (1 / 3)
gap = 3.26                             # eV


def device(T, tox_nm):
    m = mass_dos * sc.m_e
    d = SimpleNamespace(T=T, vt=sc.k * T / q)
    d.Nc = valleys * 2 * (2 * np.pi * m * sc.k * T / sc.h**2) ** 1.5 * 1e-6
    d.speed = 100 * np.sqrt(8 * sc.k * T / (np.pi * m))
    d.capture = cross_section * d.speed
    d.n1 = d.Nc * np.exp(-trap_depth / d.vt)
    d.LD = np.sqrt(eps_s * d.vt / (q * donors))
    d.cox = eps_ox / (tox_nm * 1e-7)
    return d


def field_factor(u):
    return np.sqrt(2 * (np.expm1(u) - u))


def semi_charge(d, psi):
    u = psi / d.vt
    return -np.sign(u) * eps_s * d.vt / d.LD * field_factor(u)


def semi_cap(d, psi):
    u = psi / d.vt
    return eps_s / d.LD * np.abs(np.expm1(u)) / field_factor(u)


def occupancy(d, psi):
    ns = donors * np.exp(psi / d.vt)
    return ns / (ns + d.n1)


def gate_voltage(d, psi, f):
    return psi + (q * trap_density * f - semi_charge(d, psi)) / d.cox


def small_signal(d, psi):
    """Derived formulas for the linear response at a bias point."""
    b = SimpleNamespace(psi=psi, f=occupancy(d, psi), cs=semi_cap(d, psi))
    b.ns = donors * np.exp(psi / d.vt)
    b.V = gate_voltage(d, psi, b.f)
    b.cit = q * trap_density * b.f * (1 - b.f) / d.vt
    b.tau = 1 / (d.capture * (b.ns + d.n1))
    b.factor = 1 + b.cit / (d.cox + b.cs)
    b.tau_gate = b.tau / b.factor
    b.chf = d.cox * b.cs / (d.cox + b.cs)
    b.step = d.cox**2 * b.cit / ((d.cox + b.cs) * (d.cox + b.cs + b.cit))
    b.clf = b.chf + b.step
    return b


def solve_psi(d, f, psi, V=None, Qg=None):
    """Newton solution of charge balance at imposed gate voltage or charge."""
    for _ in range(50):
        gate = Qg if V is None else d.cox * (V - psi)
        slope = semi_cap(d, psi) + (0.0 if V is None else d.cox)
        change = (gate + semi_charge(d, psi) - q * trap_density * f) / slope
        psi = psi + change
        if abs(change) < 1e-12:
            return psi
    raise RuntimeError("charge balance did not converge")


def trap_rate(d, f, psi):
    ns = donors * np.exp(psi / d.vt)
    return d.capture * (ns * (1 - f) - d.n1 * f)


def rk4(fun, t, y, h):
    k1 = fun(t, y)
    k2 = fun(t + h / 2, y + h * k1 / 2)
    k3 = fun(t + h / 2, y + h * k2 / 2)
    k4 = fun(t + h, y + h * k3)
    return y + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6


def decay_rate(d, b, constraint):
    """Decay of a small occupancy excess in the nonlinear model."""
    Qg = d.cox * (b.V - b.psi)

    def fun(t, f):
        if constraint == "psi":
            psi = b.psi
        elif constraint == "voltage":
            psi = solve_psi(d, f, b.psi, V=b.V)
        else:
            psi = solve_psi(d, f, b.psi, Qg=Qg)
        return trap_rate(d, f, psi)

    excess, duration, n = 1e-5, 0.3 * b.tau, 60
    f = b.f + excess
    for i in range(n):
        f = rk4(fun, 0.0, f, duration / n)
    return np.log(excess / (f - b.f)) / duration


def driven_capacitance(d, b, omega, amplitude):
    """Fourier component of gate charge under a sinusoidal gate voltage."""
    n = 200
    cycles = int(np.ceil(15 * omega * b.tau_gate / (2 * np.pi))) + 1
    h = 2 * np.pi / omega / n

    def volt(t):
        return b.V + amplitude * np.cos(omega * t)

    def fun(t, f):
        return trap_rate(d, f, solve_psi(d, f, b.psi, V=volt(t)))

    f, total = b.f, 0j
    for i in range(cycles * n):
        t = i * h
        if i >= (cycles - 1) * n:
            psi = solve_psi(d, f, b.psi, V=volt(t))
            total += d.cox * (volt(t) - psi) * np.exp(-1j * omega * t)
        f = rk4(fun, t, f, h)
    return 2 * total / (n * amplitude)


# Semiconductor charge and capacitance against direct integration of Poisson.
def poisson_slope(u_surface):
    def reached(s, y):
        return y[0] - u_surface
    reached.terminal = True
    sol = solve_ivp(lambda s, y: [y[1], np.expm1(y[0])], (0, 60),
                    [-1e-6, -1e-6], events=reached, rtol=1e-10, atol=1e-13)
    return abs(sol.y_events[0][0][1])


dev = device(300.0, 50.0)
psi0 = -0.17
bias = small_signal(dev, psi0)
u0, du = psi0 / dev.vt, 0.02
charge_direct = eps_s * dev.vt / dev.LD * poisson_slope(u0)
assert abs(charge_direct / semi_charge(dev, psi0) - 1) < 1e-5
cap_direct = eps_s / dev.LD * (poisson_slope(u0 - du)
                               - poisson_slope(u0 + du)) / (2 * du)
assert abs(cap_direct / bias.cs - 1) < 1e-3

# Decay rates of the nonlinear model under three constraints.
for psi, tox in [(-0.12, 50.0), (-0.17, 50.0), (-0.22, 50.0), (-0.17, 10.0)]:
    d = device(300.0, tox)
    b = small_signal(d, psi)
    expected = {"psi": 1.0, "voltage": b.factor, "charge": 1 + b.cit / b.cs}
    for name, value in expected.items():
        found = decay_rate(d, b, name) * b.tau
        assert abs(found / value - 1) < 2e-3, (psi, tox, name, found, value)
        if psi == psi0 and tox == 50.0:
            setattr(bias, "found_" + name, found)
thin = small_signal(device(300.0, 10.0), psi0)

# Limiting capacitances from finite differences of the charge-voltage relation.
dpsi = 1e-5
Vs, Qs_gate, Vf, Qf_gate = [], [], [], []
for p in (psi0 - dpsi, psi0 + dpsi):
    v = gate_voltage(dev, p, occupancy(dev, p))
    Vs.append(v)
    Qs_gate.append(dev.cox * (v - p))
    v = gate_voltage(dev, p, bias.f)
    Vf.append(v)
    Qf_gate.append(dev.cox * (v - p))
clf_direct = (Qs_gate[1] - Qs_gate[0]) / (Vs[1] - Vs[0])
chf_direct = (Qf_gate[1] - Qf_gate[0]) / (Vf[1] - Vf[0])
assert abs(clf_direct / bias.clf - 1) < 1e-5
assert abs(chf_direct / bias.chf - 1) < 1e-5

# Driven response of the nonlinear model against the Debye form.
x_values = np.array([0.1, 0.3, 1.0, 3.0, 10.0])
driven = np.array([driven_capacitance(dev, bias, x / bias.tau_gate, 5e-4)
                   for x in x_values])
debye = bias.chf + bias.step / (1 + 1j * x_values)
assert np.max(np.abs(driven - debye)) < 2e-3 * bias.step
center, radius = (clf_direct + chf_direct) / 2, (clf_direct - chf_direct) / 2
assert np.max(np.abs(np.abs(driven - center) / radius - 1)) < 5e-3
assert np.argmax(-driven.imag) == 2

# Removing the oxide from the driven response recovers the bare trap.
wt = x_values / bias.tau_gate * bias.tau
bare = dev.cox * driven / (dev.cox - driven)
assert np.max(np.abs(bare - bias.cs - bias.cit / (1 + 1j * wt))) \
    < 5e-3 * bias.cit

# Two levels sharing one surface potential: coupled poles.
c0 = dev.cox + bias.cs
c_two = np.array([0.5, 0.5]) * bias.cit
r_two = np.array([1.0, 3.0])           # bare rates in units of 1/tau
matrix = np.diag(r_two) @ (np.eye(2) + np.outer(c_two, np.ones(2)) / c0)
poles = np.sort(np.linalg.eigvals(matrix).real)
for p in poles:
    assert abs(c0 + np.sum(c_two / (1 - p / r_two))) < 1e-9 * c0
rule = r_two * (1 + c_two / c0)
assert np.all(np.abs(poles / rule - 1) > 0.05)


# Neglected effects on the loss peak: level continuum and potential spread.
def continuum(z):
    return np.log(1 + 1j * z) / (1j * z)


xe = np.linspace(-45, 45, 40001)
fe = 1 / (1 + np.exp(xe))
for z in (0.1, 1.0, 20.0):
    direct = np.sum(fe * (1 - fe) / (1 + 1j * z * fe)) * (xe[1] - xe[0])
    assert abs(direct - continuum(z)) < 1e-6

log_step = 0.005
freq = 10 ** np.arange(0, 9, log_step)
omega = 2 * np.pi * freq


def gate_spectrum(psi, level_density):
    b = small_signal(dev, psi)
    inner = b.cs + b.cit / (1 + 1j * omega * b.tau)
    if level_density:
        inner = inner + q * level_density * continuum(
            omega / (dev.capture * b.ns))
    return dev.cox * inner / (dev.cox + inner)


def peak(cap):
    loss = -cap.imag
    i = np.argmax(loss)
    return freq[i], loss[i], np.sum(loss > loss[i] / 2) * log_step


ideal = peak(gate_spectrum(psi0, 0.0))
assert abs(ideal[0] * 2 * np.pi * bias.tau_gate - 1) < 0.01
assert abs(ideal[1] / (bias.step / 2) - 1) < 1e-3
assert abs(ideal[2] - 2 * np.log10(2 + np.sqrt(3))) < 0.011
background = 3e11                      # levels per cm^2 per eV, rough
with_levels = peak(gate_spectrum(psi0, background))
spread = 0.040                         # V, rough rms surface-potential spread
grid = np.linspace(-3, 3, 61)
weights = np.exp(-grid**2 / 2)
weights /= weights.sum()
with_spread = peak(sum(w * gate_spectrum(psi0 + spread * g, 0.0)
                       for w, g in zip(weights, grid)))
assert with_spread[2] > ideal[2]

# Other neglected effects, for the numbers of the example.
big_amp = 0.035                        # V, peak value
c_big = driven_capacitance(dev, bias, 1 / bias.tau_gate, big_amp)
c_mid = bias.chf + bias.step / (1 + 1j)
big_change = 100 * (c_big.imag / c_mid.imag - 1)
Rs = 2e-3                              # ohm cm^2, rough
c_rs = c_mid / (1 + 1j * Rs * c_mid / bias.tau_gate)
rs_change = 100 * (c_rs.imag / c_mid.imag - 1)
donor_depth = 0.10                     # eV, rough
K = dev.Nc / 2 * np.exp(-donor_depth / dev.vt)
ionized = (-K + np.sqrt(K**2 + 4 * K * donors)) / (2 * donors)
degeneracy = 100 * donors / (dev.Nc * 2**1.5)
speed_change = 100 * (np.sqrt(mass_dos / masses[2]) - 1)
log_holes = np.log10(dev.Nc**2 / bias.ns) - gap / dev.vt / np.log(10)
barrier, mass_ox = 2.7, 0.42           # eV and electron masses, rough
kappa = np.sqrt(2 * mass_ox * sc.m_e * barrier * q) / sc.hbar * 1e-9
log_tunnel = -2 * kappa * 50.0 / np.log(10)
decade_depth = np.log(10) / (2 * kappa)
field_ox = (bias.V - psi0) * dev.cox / eps_ox * 1e-6
field_s = semi_charge(dev, psi0) / eps_s * 1e-6

hot = device(450.0, 50.0)
psi_hot = brentq(lambda p: gate_voltage(hot, p, occupancy(hot, p)) - bias.V,
                 -1.0, -1e-3)
hot_bias = small_signal(hot, psi_hot)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def khz(tau):
    return 1e-3 / (2 * np.pi * tau)


print("Inputs: 300 K, oxide 50 nm, rough 4H-SiC values")
show("donor density", donors, "cm^-3")
show("trap density", trap_density, "cm^-2")
show("trap depth below conduction band", trap_depth, "eV")
show("capture cross-section", cross_section, "cm^2")
show("relative permittivity, semiconductor", eps_s / eps0)
show("relative permittivity, oxide", eps_ox / eps0)
show("surface potential", psi0, "V")
show("thermal voltage", dev.vt * 1e3, "mV")
show("band density of states Nc", dev.Nc, "cm^-3")
show("mean thermal speed", dev.speed, "cm/s")
show("surface electron density ns", bias.ns, "cm^-3")
show("emission density n1", dev.n1, "cm^-3")
show("trap occupancy", bias.f)
show("gate voltage less work-function difference", bias.V, "V")
show("Cox", dev.cox * 1e9, "nF/cm2")
show("Cs", bias.cs * 1e9, "nF/cm2")
show("Cit", bias.cit * 1e9, "nF/cm2")
show("tau at fixed surface potential", bias.tau * 1e6, "us")
show("tau seen at gate", bias.tau_gate * 1e6, "us")
show("rate factor, formula", bias.factor, "", 5)
show("rate factor, simulated, fixed gate voltage", bias.found_voltage, "", 5)
show("rate factor, simulated, fixed potential", bias.found_psi, "", 5)
show("rate factor, formula, fixed gate charge", 1 + bias.cit / bias.cs, "", 5)
show("rate factor, simulated, fixed gate charge", bias.found_charge, "", 5)
show("bare trap frequency 1/(2 pi tau)", khz(bias.tau), "kHz")
show("gate loss-peak frequency", khz(bias.tau_gate), "kHz")
show("Chf", bias.chf * 1e9, "nF/cm2")
show("Clf", bias.clf * 1e9, "nF/cm2")
show("gate loss-peak height", bias.step / 2 * 1e9, "nF/cm2")
show("bare trap loss-peak height Cit/2", bias.cit / 2 * 1e9, "nF/cm2")
show("largest simulated deviation from Debye / (Clf-Chf)",
     np.max(np.abs(driven - debye)) / bias.step, "", 2)
show("rate factor with 10 nm oxide, same potential", thin.factor)
print("Two levels, Cit/2 each, bare rates 1 and 3 (units 1/tau):")
print(f"  true rates {poles[0]:.3f}, {poles[1]:.3f}; "
      f"single-level rule {rule[0]:.3f}, {rule[1]:.3f}")
print("Loss peak: frequency kHz, height nF/cm2, full half-width decades")
for name, p in [("  single level", ideal),
                (f"  plus continuum {background:.0e} /cm2/eV", with_levels),
                (f"  with {spread*1e3:.0f} mV rms potential spread",
                 with_spread)]:
    print(f"{name}: {p[0]/1e3:.1f}, {p[1]*1e9:.2f}, {p[2]:.2f}")
show(f"loss change at {big_amp*1e3:.0f} mV amplitude", big_change, "%", 3)
show(f"loss change from {Rs:.0e} ohm cm2 in series", rs_change, "%", 2)
show(f"ionized bulk donors, depth {donor_depth:.2f} eV", 100 * ionized, "%", 3)
show("bulk degeneracy correction", degeneracy, "%", 2)
show("c-axis speed above mean-mass speed", speed_change, "%", 2)
show("log10 of surface hole density in cm^-3, about", log_holes, "", 2)
show("log10 of tunnelling through oxide, about", log_tunnel, "", 3)
show("trap depth in oxide for tenfold slower capture", decade_depth, "nm", 2)
show("oxide field", field_ox, "MV/cm", 3)
show("semiconductor surface field", field_s, "MV/cm", 3)
show("450 K, same gate voltage: surface potential", psi_hot, "V", 3)
show("450 K: rate factor", hot_bias.factor, "", 3)
show("450 K: gate loss-peak frequency", khz(hot_bias.tau_gate), "kHz", 3)
print("all assertions hold")
```

It prints:

```
Inputs: 300 K, oxide 50 nm, rough 4H-SiC values
donor density: 1e+16 cm^-3
trap density: 3e+11 cm^-2
trap depth below conduction band: 0.35 eV
capture cross-section: 1e-16 cm^2
relative permittivity, semiconductor: 9.7
relative permittivity, oxide: 3.9
surface potential: -0.17 V
thermal voltage: 25.85 mV
band density of states Nc: 1.834e+19 cm^-3
mean thermal speed: 1.723e+07 cm/s
surface electron density ns: 1.394e+13 cm^-3
emission density n1: 2.419e+13 cm^-3
trap occupancy: 0.3655
gate voltage less work-function difference: -0.204 V
Cox: 69.06 nF/cm2
Cs: 68.98 nF/cm2
Cit: 431.2 nF/cm2
tau at fixed surface potential: 15.22 us
tau seen at gate: 3.692 us
rate factor, formula: 4.1236
rate factor, simulated, fixed gate voltage: 4.1234
rate factor, simulated, fixed potential: 1
rate factor, formula, fixed gate charge: 7.2508
rate factor, simulated, fixed gate charge: 7.2505
bare trap frequency 1/(2 pi tau): 10.45 kHz
gate loss-peak frequency: 43.11 kHz
Chf: 34.51 nF/cm2
Clf: 60.68 nF/cm2
gate loss-peak height: 13.09 nF/cm2
bare trap loss-peak height Cit/2: 215.6 nF/cm2
largest simulated deviation from Debye / (Clf-Chf): 3e-06
rate factor with 10 nm oxide, same potential: 2.041
Two levels, Cit/2 each, bare rates 1 and 3 (units 1/tau):
  true rates 1.398, 8.849; single-level rule 2.562, 7.685
Loss peak: frequency kHz, height nF/cm2, full half-width decades
  single level: 43.2, 13.09, 1.15
  plus continuum 3e+11 /cm2/eV: 46.8, 12.98, 1.19
  with 40 mV rms potential spread: 43.2, 9.54, 1.40
loss change at 35 mV amplitude: -1.21 %
loss change from 2e-03 ohm cm2 in series: 0.0087 %
ionized bulk donors, depth 0.10 eV: 95.3 %
bulk degeneracy correction: 0.019 %
c-axis speed above mean-mass speed: 8.7 %
log10 of surface hole density in cm^-3, about: -29
log10 of tunnelling through oxide, about: -237
trap depth in oxide for tenfold slower capture: 0.21 nm
oxide field: -0.00681 MV/cm
semiconductor surface field: 0.0232 MV/cm
450 K, same gate voltage: surface potential: -0.105 V
450 K: rate factor: 1.93
450 K: gate loss-peak frequency: 3.07e+03 kHz
all assertions hold
```
